# Minimum interdiffusivity of dilute Ge in Si under interstitial injection

**Conventions.** A star marks thermal equilibrium at the anneal temperature. $C_I$ and $C_V$ are the concentrations of self-interstitials and vacancies, and

$$s=\frac{C_I}{C_I^*},\qquad v=\frac{C_V}{C_V^*}.$$

Injection means $s>1$. Temperature, Fermi level and strain are fixed, and $s$ and $v$ are uniform in space. Ge is dilute. $D$ is the interdiffusivity at given $s$ and $v$, and $D^*$ is its value at $s=v=1$.

## Problem 1: two channels

Ge atoms move through interstitials and through vacancies, with intrinsic diffusivity

$$D_{\rm Ge}=d_IC_I+d_VC_V,$$

where $d_I$ and $d_V$ do not depend on the defect concentrations. The solution is ideal and has fixed site density $N$. Express $D/D^*$ through $s$, $v$ and the fraction $f$ of equilibrium Ge diffusion that is interstitial-mediated, with $0<f<1$.

**Solution.** Let $c$ be the Ge atomic fraction and $z$ the depth. In the lattice frame

$$J_{\rm Ge}=-ND_{\rm Ge}\,\partial_z c,\qquad J_{\rm Si}=+ND_{\rm Si}\,\partial_z c .$$

In the frame without net atom flux, the Ge flux is

$$J=J_{\rm Ge}-c\,(J_{\rm Ge}+J_{\rm Si})=-N\left[(1-c)D_{\rm Ge}+cD_{\rm Si}\right]\partial_z c .$$

The bracket is the interdiffusivity. For $c\to0$ at finite $D_{\rm Si}$ it becomes $D=D_{\rm Ge}$.

By definition $f=d_IC_I^*/D^*$, hence $1-f=d_VC_V^*/D^*$. Division of $D$ by $D^*$ gives

$$\frac{D}{D^*}=fs+(1-f)v. \tag{1}$$

## Problem 2: vacancies under injection

From $t=0$ on, injection holds $s$ constant. Vacancies start at equilibrium, $v(0)=1$. Their concentration changes through pair recombination, with rate coefficient $k_r$, and through thermal pair generation at a constant rate; no other process changes it. Find $v(t)$ and its limit.

**Solution.** The net rate vanishes at equilibrium, so the generation rate is $k_rC_I^*C_V^*$:

$$\frac{dC_V}{dt}=-k_r\left(C_IC_V-C_I^*C_V^*\right).$$

With $\theta=1/(k_rC_I^*)$ this reads

$$\frac{dv}{dt}=-\frac{sv-1}{\theta},\qquad v(t)=\frac1s+\left(1-\frac1s\right)e^{-st/\theta}. \tag{2}$$

For $t\gg\theta/s$ the vacancy ratio tends to $v=1/s$. This is the mass-action law $C_IC_V=C_I^*C_V^*$. Insertion in (1) gives the steady ratio

$$g(s)=fs+\frac{1-f}{s}. \tag{3}$$

Injection raises the first channel and lowers the second.

## Problem 3: the minimum

Find the minimum of $g$ over all $s>0$ without differentiation, and show how $g$ rises away from it.

**Solution.** Complete the square:

$$g(s)=\left(\sqrt{fs}-\sqrt{\frac{1-f}{s}}\right)^2+2\sqrt{f(1-f)} .$$

The square vanishes when $fs=(1-f)/s$. Therefore

$$s_m=\sqrt{\frac{1-f}{f}},\qquad g_{\min}=2\sqrt{f(1-f)}. \tag{4}$$

At the minimum each channel carries $\sqrt{f(1-f)}$, half of the total.

Now write $s=s_me^{u}$. Both terms of (3) have the prefactor $\sqrt{f(1-f)}$, so

$$g=2\sqrt{f(1-f)}\,\cosh u. \tag{5}$$

The minimum at $u=0$ is unique. The ratio is even in $u=\ln(s/s_m)$: the values $s$ and $s_m^2/s$ give the same diffusivity.

## Problem 4: can injection reach it?

Injection restricts $s$ to values above 1. For which $f$ does it retard interdiffusion in the steady state, and over which range of $s$?

**Solution.** Subtract 1 from (3) and factor:

$$g(s)-1=\frac{(s-1)\left[fs-(1-f)\right]}{s}. \tag{6}$$

For $s>1$ the sign is that of the bracket.

- If $f<1/2$, the bracket is negative for $1<s<(1-f)/f=s_m^2$. Injection retards interdiffusion in this window. The minimum (4) lies inside it, because $1<s_m<s_m^2$.
- If $f\ge1/2$, the bracket is positive for every $s>1$. Injection enhances interdiffusion, and the smallest value over $s\ge1$ is $g(1)=1$.

Thus (4) is the minimum under injection when $f<1/2$.

## Problem 5: the transient

Vacancies need time to recombine. Find the mean of $D/D^*$ over an anneal of length $t_a$ that starts as in Problem 2. For $f<1/2$ and $1<s<s_m^2$, find the time $t_c$ at which $D$ falls to $D^*$.

**Solution.** Equations (1) and (2) give

$$\frac{D(t)}{D^*}=g(s)+(1-f)\left(1-\frac1s\right)e^{-st/\theta}.$$

At $t=0$ this equals $1+f(s-1)>1$, so the anneal begins with enhancement. Integration over time yields the mean

$$m=g(s)+(1-f)\left(1-\frac1s\right)\frac{\theta}{st_a}\left(1-e^{-st_a/\theta}\right). \tag{7}$$

The added term is positive for $s>1$. Hence $m>g(s)\ge2\sqrt{f(1-f)}$: the floor holds for the mean as well.

For the crossing, set $D(t_c)=D^*$ and use (6):

$$e^{-st_c/\theta}=\frac{1-g(s)}{(1-f)(1-1/s)}=1-\frac{fs}{1-f},$$

$$t_c=-\frac{\theta}{s}\ln\left(1-\frac{s}{s_m^2}\right). \tag{8}$$

The logarithm diverges as $s\to s_m^2$, where the retardation window closes.

## Problem 6: what a retardation reveals

A made-up reading under injection gives the steady ratio $r=D/D^*$ = 0.95. Bound $f$ without knowledge of $s$. Then find $s$ for an assumed $f$ of 0.3.

**Solution.** Since $r<1$ under injection, Problem 4 requires $f<1/2$. The floor (4) gives

$$r^2\ge4f(1-f)=1-(1-2f)^2 .$$

With $1-2f>0$ it follows that

$$f\le\frac{1-\sqrt{1-r^2}}{2}. \tag{9}$$

The reading gives $f\le$ 0.344. By Problem 5 the same bound holds if $r$ is a mean over the anneal.

For known $f$, (3) is the quadratic equation $fs^2-rs+(1-f)=0$:

$$s_\pm=\frac{r\pm\sqrt{r^2-4f(1-f)}}{2f}. \tag{10}$$

The assumed $f$ gives $s_-$ = 1.17 and $s_+$ = 2. Both lie in the retardation window, on opposite sides of $s_m$. One steady ratio therefore leaves two possible supersaturations.

## Problem 7: Ge in Si below an oxidising surface

Consider a model of dilute Ge in Si with the assumed $f$ = 0.3. Oxidation at the surface injects interstitials and holds $s$ constant and uniform across a buried Ge marker.

(a) Find the supersaturation of slowest steady interdiffusion, the minimum and the retardation window.

(b) The marker is Gaussian with an assumed initial standard deviation $\sigma_0$ = 5 nm. The anneal lasts 3600 s. Further assumed parameters are $D^*$ = 10⁻¹⁶ cm²/s and $\theta$ = 60 s. Compare the final widths with injection at $s=s_m$ and without injection. The marker is far from all boundaries on the scale of its width.

**Solution (a).** Since $f<1/2$, injection can reach the minimum. Equation (4) gives

- $s_m$ = 1.53,
- $g_{\min}$ = 0.917, a reduction by 8.35 %,
- retardation for $1<s<s_m^2$, with $s_m^2$ = 2.33.

The table splits the steady ratio into its channels. Its last row takes an assumed stronger injection.

| $s$ | interstitial part $fs$ | vacancy part $(1-f)/s$ | $D/D^*$ |
|---|---|---|---|
| 1 | 0.300 | 0.700 | 1 |
| 1.53 | 0.458 | 0.458 | 0.917 |
| 2.33 | 0.700 | 0.300 | 1 |
| 4 | 1.20 | 0.175 | 1.38 |

In the second row the parts are equal. In the third they have exchanged their equilibrium values, and the sum is back at 1. In the last row the interstitial part alone exceeds 1, so injection enhances interdiffusion.

**Solution (b).** For a diffusivity $D(t)$ that is uniform in space, a Gaussian stays Gaussian, and its variance obeys $d\sigma^2/dt=2D(t)$. Therefore

$$\sigma^2=\sigma_0^2+2\int_0^{t_a}D\,dt=\sigma_0^2+2mD^*t_a ,$$

with $m=1$ without injection and $m$ from (7) with injection.

At $s=s_m$, (8) gives $t_c$ = 41.8 s. Until then Ge diffuses faster than without injection, and afterwards more slowly. Over the whole anneal (7) gives $m$ = 0.9192, above the steady minimum of 0.9165.

| anneal | $2mD^*t_a$ (nm²) | final $\sigma$ (nm) |
|---|---|---|
| without injection | 72 | 9.85 |
| injection at $s_m$ | 66.2 | 9.55 |

The widths belong to the model with its assumed $D^*$, $\theta$ and $\sigma_0$. The steady minimum depends on $f$ alone:

$$\left(\frac{D}{D^*}\right)_{\min}=2\sqrt{f(1-f)}\quad\text{at}\quad \frac{C_I}{C_I^*}=\sqrt{\frac{1-f}{f}},\qquad 0<f<\tfrac12 \text{ under injection.}$$